# Band-energy error of the linear tetrahedron method and its Blöchl correction: verification in Python

```python
# Result under test. Hartree units, k in units of 1/a, integrals = normalised zone averages
# per cell and spin. eps(k): smooth band, v = grad eps, H = Hessian, mu: Fermi level.
# E_lin: band energy of the piecewise-linear interpolant on a mesh of spacing h, same N.
#   E_lin - E = int theta(mu-eps) C:H + O(h^3) = C:W + O(h^3),
#   W_ab = int delta(mu-eps) v_a v_b,  C = <sum_{i<j} e_ij e_ij^T> / (2(d+1)(d+2)),
# e_ij: simplex edges. Cube cut along diagonal s: C_aa = h^2/12, C_ab = s_a s_b h^2/24.
# The term is >= 0, absent for smooth filled bands, and removed by the Bloechl weights
# dw_i = D_T/40 sum_j (eps_j - eps_i), D_T: density of states of tetrahedron T at mu.
import itertools
import numpy as np
import sympy as sp
from scipy.optimize import brentq
from scipy.integrate import quad
from scipy.special import ellipe
from scipy.constants import physical_constants

meV = 1e3 * physical_constants['Hartree energy in eV'][0]
rng = np.random.default_rng(1)
pi = np.pi
def gauss(m, a, b):
    x, w = np.polynomial.legendre.leggauss(m)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2

# ---- barycentric moments, symbolic
x, y, z = sp.symbols('x y z')
m1 = sp.integrate(x * (1 - x), (x, 0, 1))
m2 = 2 * sp.integrate(x * y, (y, 0, 1 - x), (x, 0, 1))
m3 = 6 * sp.integrate(x * y, (z, 0, 1 - x - y), (y, 0, 1 - x), (x, 0, 1))
for d, m in ((1, m1), (2, m2), (3, m3)):
    assert m == sp.Rational(1, (d + 1) * (d + 2))
print("<l_i l_j> for d=1,2,3:", m1, m2, m3)

# ---- interpolation error on tetrahedra, by quadrature exact for low polynomials
g, w = gauss(5, 0, 1)
U, V, T = [a.ravel() for a in np.meshgrid(g, g, g, indexing='ij')]
wq = 6 * np.einsum('i,j,k->ijk', w, w, w).ravel() * (1 - U)**2 * (1 - V)
l123 = np.stack([U, (1 - U) * V, (1 - U) * (1 - V) * T], 1)
lam = np.column_stack([1 - l123.sum(1), l123])
pairs = list(itertools.combinations(range(4), 2))
def delta(f, verts):
    return lam @ f(verts) - f(lam @ verts)
def quadratic(H, b):
    return lambda k: 0.5 * np.einsum('na,ab,nb->n', k, H, k) + k @ b
for _ in range(5):
    verts = rng.normal(size=(4, 3)); A = rng.normal(size=(3, 3)); b = rng.normal(size=3)
    H = A + A.T
    dl = delta(quadratic(H, b), verts)
    eHe = {p: (verts[p[0]] - verts[p[1]]) @ H @ (verts[p[0]] - verts[p[1]]) for p in pairs}
    assert np.allclose(dl, sum(0.5 * lam[:, i] * lam[:, j] * eHe[i, j] for i, j in pairs), atol=1e-10)
    assert abs(wq @ dl - sum(eHe.values()) / 40) < 1e-10
    assert delta(quadratic(A @ A.T, b), verts).min() > -1e-12
    assert delta(quadratic(-A @ A.T, b), verts).max() < 1e-12

def cube_tets(s):
    out = []
    for p in itertools.permutations(range(3)):
        vs = [np.zeros(3)]
        for a in p:
            vs.append(vs[-1] + s[a] * np.eye(3)[a])
        out.append(np.array(vs))
    return out
def C_over_h2(s):
    s = np.array(s, float)
    return (np.eye(3) + np.outer(s, s)) / 24
for s in ((1, 1, 1), (-1, 1, 1)):
    A = rng.normal(size=(3, 3)); H = A + A.T
    avg = np.mean([wq @ delta(quadratic(H, np.zeros(3)), v) for v in cube_tets(s)])
    assert abs(avg - np.sum(C_over_h2(s) * H)) < 1e-12
    c = np.array(s) / 2
    cubic = lambda k: (k[:, 0] - c[0])**2 * (k[:, 1] - c[1]) + (k[:, 2] - c[2])**3
    each = np.array([wq @ delta(cubic, v) for v in cube_tets(s)])
    assert abs(each.mean()) < 1e-13 and np.abs(each).max() > 1e-3
Cp, Cm = C_over_h2((1, 1, 1)), C_over_h2((-1, 1, 1))
print(f"C/h^2 diagonal, off-diagonal: {Cp[0,0]:.6f} {Cp[0,1]:.6f}; eigenvalues", np.round(np.linalg.eigvalsh(Cp), 6))

# ---- closed forms per tetrahedron: occupied fraction n, I = <(mu-e)_+>, D = dn/dmu
def tet(e, mu):
    n = np.zeros(len(e)); I = np.zeros(len(e)); D = np.zeros(len(e))
    k = (e[:, 0] < mu) & (mu <= e[:, 1]); a, b, c, d = e[k].T
    q = (b - a) * (c - a) * (d - a); u = mu - a
    n[k], I[k], D[k] = u**3 / q, u**4 / (4 * q), 3 * u**2 / q
    k = (e[:, 1] < mu) & (mu <= e[:, 2]); a, b, c, d = e[k].T
    q = (c - a) * (d - a); u = mu - b; p = b - a; r = (c - a + d - b) / ((c - b) * (d - b))
    n[k] = (p**2 + 3 * p * u + 3 * u**2 - r * u**3) / q
    I[k] = (p**3 / 4 + p**2 * u + 1.5 * p * u**2 + u**3 - r * u**4 / 4) / q
    D[k] = (3 * p + 6 * u - 3 * r * u**2) / q
    k = (e[:, 2] < mu) & (mu < e[:, 3]); a, b, c, d = e[k].T
    q = (d - a) * (d - b) * (d - c); u = d - mu
    n[k], I[k], D[k] = 1 - u**3 / q, mu - (a + b + c + d) / 4 + u**4 / (4 * q), 3 * u**2 / q
    k = mu >= e[:, 3]
    n[k], I[k], D[k] = 1.0, mu - e[k].mean(1), 0.0
    return n, I, D
e_test = np.array([[-1.0, 0.2, 0.5, 1.7]])
sample = rng.dirichlet(np.ones(4), 400000) @ e_test[0]
for m in (-0.3, 0.35, 1.0):
    n, I, D = tet(e_test, m)
    for val, f in ((n[0], (sample < m) * 1.0), (I[0], np.maximum(m - sample, 0))):
        assert abs(val - f.mean()) < 5 * f.std() / np.sqrt(f.size)   # five standard errors
    assert abs(D[0] - (tet(e_test, m + 1e-5)[0][0] - tet(e_test, m - 1e-5)[0][0]) / 2e-5) < 1e-7

def tet_energies(grid, s):
    out = []
    for p in itertools.permutations(range(3)):
        vs = [grid]
        for a in p:
            vs.append(np.roll(vs[-1], -s[a], a))
        out.append(np.stack([v.ravel() for v in vs], 1))
    return np.sort(np.concatenate(out), 1)
# filled band: the tetrahedron energy is the plain mesh mean
gr = rng.normal(size=(5, 5, 5)); n, I, D = tet(tet_energies(gr, (-1, 1, 1)), 10.0)
assert abs(np.mean(10.0 * n - I) - gr.mean()) < 1e-12

# ---- 3D model band and reference by radial quadrature
t, tp, mu = 0.05, 0.015, -0.175
band = -2 * t * (sp.cos(x) + sp.cos(y) + sp.cos(z)) - 2 * tp * sp.cos(x + y)
def lamb(ex):
    f = sp.lambdify((x, y, z), ex, 'numpy')
    return lambda a, b, c: f(a, b, c) + 0 * (a + b + c)
eps = lamb(band)
vel = [lamb(sp.diff(band, a)) for a in (x, y, z)]
hes = [[lamb(sp.diff(band, a, b)) for b in (x, y, z)] for a in (x, y, z)]
def reference(nt, nphi):
    ct, wt = gauss(nt, -1, 1); ph = 2 * pi * np.arange(nphi) / nphi
    st = np.sqrt(1 - ct**2)
    u = np.array([np.outer(st, np.cos(ph)).ravel(), np.outer(st, np.sin(ph)).ravel(), np.repeat(ct, nphi)])
    wo = np.repeat(wt, nphi) * (2 * pi / nphi) / (2 * pi)**3
    lo = np.zeros(u.shape[1]); hi = pi / np.maximum(np.abs(u).max(0), np.abs(u[0] + u[1]))
    assert (eps(*(u * hi)) > mu).all()
    for _ in range(55):
        mid = (lo + hi) / 2; up = eps(*(u * mid)) > mu
        hi = np.where(up, mid, hi); lo = np.where(up, lo, mid)
    R = (lo + hi) / 2; kF = u * R
    v = np.array([f(*kF) for f in vel])
    ws = wo * R**2 / (v * u).sum(0)
    W = np.einsum('n,an,bn->ab', ws, v, v)
    HF = np.array([[ws @ f(*kF) for f in row] for row in hes])
    gr_, wr = gauss(20, 0, 1)
    k = u[:, :, None] * (R[:, None] * gr_); wv = (wo * R**3)[:, None] * (wr * gr_**2)
    HV = np.array([[np.sum(wv * f(*k)) for f in row] for row in hes])
    return wv.sum(), np.sum(wv * eps(*k)), ws.sum(), W, HV, HF, hes[2][2](*kF).min()
N, E, Dos, W, HV, HF, Hzz_min = reference(120, 96)
r2 = reference(90, 72)
assert abs(r2[0] / N - 1) < 1e-7 and abs(r2[1] / E - 1) < 1e-7 and np.abs(r2[3] - W).max() < 1e-7 * np.trace(W)
assert np.abs(HV - W).max() < 1e-7 * np.trace(W)       # volume curvature = surface term
assert Hzz_min < 0                                     # pocket is not convex everywhere
kk = 2 * pi * (np.arange(600) + 0.37) / 600
f2 = eps(kk[:, None], kk[None, :], pi / 2); k0 = np.arccos(np.clip((f2 - mu) / (2 * t), -1, 1))
assert abs(k0.mean() / pi - N) < 1e-4
assert abs(np.mean((f2 - mu) * k0 - 2 * t * np.sin(k0)) / pi - (E - mu * N)) < 1e-6 * t
print(f"3D model: t = {t} Ha, t' = {tp} Ha, mu = {mu} Ha")
print(f"N = {N:.8f} electrons, E = {E:.9f} Ha, D(mu) = {Dos:.6f} 1/Ha")
print(f"surface W xx,yy,zz,xy = {W[0,0]:.7f} {W[1,1]:.7f} {W[2,2]:.7f} {W[0,1]:.7f} Ha")
print(f"volume int H xx,yy,zz,xy = {HV[0,0]:.7f} {HV[1,1]:.7f} {HV[2,2]:.7f} {HV[0,1]:.7f} Ha")
print(f"tr W = {np.trace(W):.7f} Ha, min H_zz on Fermi surface = {Hzz_min:.5f} Ha")
cp, cm = np.sum(Cp * W), np.sum(Cm * W)
shift_c = np.sum(Cp * HF) / Dos
print(f"C:W/h^2 diag(111) = {cp:.7e} Ha, diag(-111) = {cm:.7e} Ha")
print(f"<C:H>_FS/h^2 = {shift_c:.6e} Ha")

def solve(nk, s, sign, Nt, mu0):
    k = 2 * pi * np.arange(nk) / nk
    e = tet_energies(sign * eps(k[:, None, None], k[None, :, None], k[None, None, :]), s)
    M = len(e); win = 0.5 * t
    low = e[:, 3] < mu0 - win; act = e[~low & (e[:, 0] < mu0 + win)]
    nl, el = low.sum(), e[low].sum() / 4
    def total(m):
        n, I, D = tet(act, m)
        return (nl + n.sum()) / M, (el + np.sum(m * n - I)) / M, D
    m = brentq(lambda a: total(a)[0] - Nt, mu0 - win, mu0 + win, xtol=1e-14)
    _, El, D = total(m)
    dw = D[:, None] / 40 * (act.sum(1)[:, None] - 4 * act) / M
    return m, El, np.sum(dw * act), total(mu0)[:2]
print("n, h, E_lin-E [Ha], C:W [Ha], ratio, Bloechl residual [Ha]")
res = {}
for nk in (16, 24, 32, 48, 64):
    h = 2 * pi / nk; res[nk] = solve(nk, (1, 1, 1), 1, N, mu)
    m, El, cor, _ = res[nk]
    print(f"{nk} {h:.5f} {El-E:.5e} {cp*h*h:.5e} {(El-E)/(cp*h*h):.4f} {El+cor-E:.3e}")
    assert El > E and abs(El + cor - E) < 0.25 * (El - E)
h = 2 * pi / 64; m, El, cor, (Nf, Ef) = res[64]
assert abs((El - E) / (cp * h * h) - 1) < 0.02
assert abs((res[32][1] - E) / (El - E) - 4) < 0.15
assert abs(El + cor - E) < 0.02 * (El - E)
assert abs((m - mu) / (shift_c * h * h) - 1) < 0.05
dOm = (Ef - mu * Nf) - (E - mu * N)
assert abs(dOm / (cp * h * h) - 1) < 0.02 and abs((Ef - E) / (cp * h * h) - 1) > 0.5
print(f"n=64 mu shift = {m-mu:.5e} Ha, predicted {shift_c*h*h:.5e} Ha")
print(f"n=64 fixed mu: dN = {Nf-N:.4e}, dE = {Ef-E:.5e} Ha, d(E-mu N) = {dOm:.5e} Ha")
Em = solve(64, (-1, 1, 1), 1, N, mu)[1]
assert abs((Em - E) / (cm * h * h) - 1) < 0.02 and abs((El - Em) / ((cp - cm) * h * h) - 1) < 0.1
print(f"n=64 diag(-111): error = {Em-E:.5e} Ha, predicted {cm*h*h:.5e} Ha")
# inverted band -eps with 1-N electrons: hole pocket; zone mean of eps is zero, exact energy is E
Eh = solve(48, (1, 1, 1), -1, 1 - N, -mu)[1]; h48 = 2 * pi / 48
assert Eh > E and abs((Eh - E) / (cp * h48**2) - 1) < 0.02
print(f"n=48 hole pocket: error = {Eh-E:.5e} Ha, predicted {cp*h48**2:.5e} Ha")
m, El, cor, _ = res[16]; h = 2 * pi / 16
print(f"n=16: mu_lin = {m:.7f} Ha, E_lin = {El:.9f} Ha, correction = {cor:.5e} Ha")
print(f"n=16: error {meV*(El-E):.4f} meV, predicted {meV*cp*h*h:.4f} meV, residual {meV*(El+cor-E):.4f} meV")

# ---- 1D chain eps = -2t cos k, mesh offset 0.3 h: bounds and h^3 term
def chain(nk, fill):
    h = 2 * pi / nk; kn = (np.arange(-nk, nk) + 0.3) * h; en = -2 * t * np.cos(kn); kF = fill * pi
    lin = lambda a: np.interp(a, kn, en)
    def ilin(a, b):
        p = np.concatenate([[a], kn[(kn > a) & (kn < b)], [b]]); f = lin(p)
        return np.sum((f[1:] + f[:-1]) / 2 * np.diff(p)) / (2 * pi)
    iex = lambda a, b: -2 * t * (np.sin(b) - np.sin(a)) / (2 * pi)
    kL = brentq(lambda a: lin(a) - lin(a + 2 * kF), -kF - 0.3, -kF + 0.3, xtol=1e-15)
    El, Ex = ilin(kL, kL + 2 * kF), iex(-kF, kF)
    lower, upper = El - iex(kL, kL + 2 * kF), ilin(-kF, kF) - Ex
    gs = lambda s: -s * (1 - s) * (1 - 2 * s) / 12
    sL, sR = (kF / h + 0.3) % 1, (kF / h - 0.3) % 1
    p2 = 2 * h**2 * 2 * t * np.sin(kF) / 12 / (2 * pi)
    p3 = h**3 * 2 * t * np.cos(kF) * (gs(sL) + gs(sR)) / (2 * pi)
    return h, El - Ex, lower, upper, p2, p3, sL, sR
for fill in (0.3, 0.8):
    worst2 = worst3 = 0
    for nk in range(100, 300, 7):
        h, er, lo_, up_, p2, p3, _, _ = chain(nk, fill)
        assert er > 0 and lo_ - 1e-15 <= er <= up_ + 1e-15
        assert up_ - lo_ < (t * h * h / 2)**2 / (2 * t * np.sin(fill * pi))
        worst2 = max(worst2, abs(er - p2) / (t * h**4)); worst3 = max(worst3, abs(er - p2 - p3) / (t * h**4))
    assert worst3 < 0.01 and worst2 > 0.03
    print(f"1D fill {fill}: max|rest|/(t h^4), n=100..296: without h^3 term {worst2:.4f}, with {worst3:.4f}")
    h, er, lo_, up_, p2, p3, sL, sR = chain(24, fill)
    print(f"1D fill {fill} n=24: s = {sL:.2f},{sR:.2f}; error {er:.6e}, h^2 {p2:.6e}, h^3 {p3:.3e} Ha")
    print(f"1D fill {fill} n=24: bounds {lo_:.6e} {up_:.6e} Ha")

# ---- filled dimerised chain eps = -|t1 + t2 exp(ik)|
def dimer(k, t1, t2):
    return -np.abs(t1 + t2 * np.exp(1j * k))
def cells(nk, t1, t2):
    k = 2 * pi * np.arange(nk + 1) / nk; e = dimer(k, t1, t2)
    return k, (e[1:] + e[:-1]) / (2 * nk)
t1, t2 = 0.05, 0.025
Ed = -2 / pi * (t1 + t2) * ellipe(4 * t1 * t2 / (t1 + t2)**2)
assert abs(quad(dimer, 0, pi, args=(t1, t2), epsabs=1e-14)[0] / pi - Ed) < 1e-12
e10, e20 = (cells(nk, t1, t2)[1].sum() - Ed for nk in (10, 20))
law = (t2 / t1)**10 * 2**-1.5
assert abs(e20 / e10 / law - 1) < 0.1
print(f"dimer t1 = {t1}, t2 = {t2} Ha: E = {Ed:.9f} Ha")
print(f"filled error n=10: {e10:.4e}, n=20: {e20:.4e} Ha; ratio {e20/e10:.4e}, law {law:.4e}")
k, cl = cells(64, t1, t2); h = 2 * pi / 64; g8, w8 = gauss(8, 0, h)
dc = cl - dimer(k[:-1, None] + g8, t1, t2) @ w8 / (2 * pi)
pos, neg = dc[dc > 0].sum(), dc[dc < 0].sum(); ppos = h * h / 12 * 2 * t2 / (2 * pi)   # max|v| = t2
assert abs(pos / ppos - 1) < 0.01 and abs(pos + neg) < 1e-9 * pos
print(f"n=64 convex cells {pos:.5e}, concave cells {neg:.5e}, predicted {ppos:.5e} Ha")
ek = cells(64, t1, t1)[1].sum() - quad(dimer, 0, pi, args=(t1, t1), epsabs=1e-14)[0] / pi
assert abs(ek / (h * h * t1 / (12 * pi)) - 1) < 1e-3
print(f"gapless t1=t2, n=64: error {ek:.6e} Ha, h^2 t/(12 pi) = {h*h*t1/(12*pi):.6e} Ha")
print("all tests passed")
```

It prints:

```
<l_i l_j> for d=1,2,3: 1/6 1/12 1/20
C/h^2 diagonal, off-diagonal: 0.083333 0.041667; eigenvalues [0.041667 0.041667 0.166667]
3D model: t = 0.05 Ha, t' = 0.015 Ha, mu = -0.175 Ha
N = 0.09529535 electrons, E = -0.022100907 Ha, D(mu) = 1.137003 1/Ha
surface W xx,yy,zz,xy = 0.0087423 0.0087423 0.0063466 0.0017303 Ha
volume int H xx,yy,zz,xy = 0.0087423 0.0087423 0.0063466 0.0017303 Ha
tr W = 0.0238312 Ha, min H_zz on Fermi surface = -0.05491 Ha
C:W/h^2 diag(111) = 2.1301260e-03 Ha, diag(-111) = 1.8417422e-03 Ha
<C:H>_FS/h^2 = 1.652270e-02 Ha
n, h, E_lin-E [Ha], C:W [Ha], ratio, Bloechl residual [Ha]
16 0.39270 3.25614e-04 3.28492e-04 0.9912 -4.136e-06
24 0.26180 1.45398e-04 1.45997e-04 0.9959 -8.954e-07
32 0.19635 8.19416e-05 8.21231e-05 0.9978 -2.744e-07
48 0.13090 3.64638e-05 3.64991e-05 0.9990 -9.526e-08
64 0.09817 2.05196e-05 2.05308e-05 0.9995 1.696e-08
n=64 mu shift = 1.59210e-04 Ha, predicted 1.59251e-04 Ha
n=64 fixed mu: dN = -1.8108e-04, dE = 5.21947e-05 Ha, d(E-mu N) = 2.05052e-05 Ha
n=64 diag(-111): error = 1.77445e-05 Ha, predicted 1.77512e-05 Ha
n=48 hole pocket: error = 3.64638e-05 Ha, predicted 3.64991e-05 Ha
n=16: mu_lin = -0.1724943 Ha, E_lin = -0.021775293 Ha, correction = -3.29750e-04 Ha
n=16: error 8.8604 meV, predicted 8.9387 meV, residual -0.1125 meV
1D fill 0.3: max|rest|/(t h^4), n=100..296: without h^3 term 0.0461, with 0.0021
1D fill 0.3 n=24: s = 0.90,0.30; error 1.466650e-04, h^2 1.470834e-04, h^3 -1.679e-07 Ha
1D fill 0.3 n=24: bounds 1.466435e-04 1.466860e-04 Ha
1D fill 0.8: max|rest|/(t h^4), n=100..296: without h^3 term 0.0676, with 0.0017
1D fill 0.8 n=24: s = 0.90,0.30; error 1.068486e-04, h^2 1.068624e-04, h^3 2.310e-07 Ha
1D fill 0.8 n=24: bounds 1.067659e-04 1.069337e-04 Ha
dimer t1 = 0.05, t2 = 0.025 Ha: E = -0.053177220 Ha
filled error n=10: 8.0209e-07, n=20: 2.6863e-10 Ha; ratio 3.3491e-04, law 3.4527e-04
n=64 convex cells 6.38920e-06, concave cells -6.38920e-06, predicted 6.39159e-06 Ha
gapless t1=t2, n=64: error 1.278369e-05 Ha, h^2 t/(12 pi) = 1.278317e-05 Ha
all tests passed
```
